# Peierls phases for a lattice Hall bar with perpendicular leads

## Definitions and conventions

Sites lie at \(\mathbf r=a(m,n)\) on a square lattice of spacing \(a\), with integers \(m,n\). Electrons have charge \(-e\), with \(e>0\), and the uniform field \(B\) points along \(+z\). They hop between nearest neighbours, do not interact, and keep their phase inside the bar. Spin enters only as a factor of two in the conductance.

At zero field the hopping element is \(-t\) and the site energy is \(4t\). The band energy \(4t-2t\cos k_xa-2t\cos k_ya\) becomes \(ta^2(k_x^2+k_y^2)\) at small \(k\), so a particle of mass \(m^*\) requires \(t=\hbar^2/(2m^*a^2)\).

In a field, the hop from site \(j\) to site \(i\) acquires a Peierls phase:

\[
\langle i|H|j\rangle=-t\,e^{i\theta_{ij}},\qquad
\theta_{ij}=-\frac{e}{\hbar}\int_j^i\mathbf A\cdot d\mathbf l,\qquad \theta_{ji}=-\theta_{ij}.
\]

Adding these phases counterclockwise around one plaquette gives, by Stokes' theorem, \(-(e/\hbar)Ba^2\). With

\[
\alpha=\frac{eBa^2}{h},\qquad \beta=2\pi\alpha,
\]

the circulation is \(-\beta\). The number \(\alpha\) is the flux per plaquette in units of \(h/e\). Phases matter modulo \(2\pi\).

A lead is a semi-infinite strip of identical cells. The calculation of its self-energy used below takes one cell matrix \(h\) and one outward hopping matrix \(V\) for the whole lead, so both must be the same in every cell. For a lead along \(x\), the potential \(\mathbf A=(-By,0)\) meets this demand. For a lead along \(y\), \(\mathbf A=(0,Bx)\) does. No potential that is itself the same in every cell serves both directions: it would have to depend on neither \(x\) nor \(y\), and its curl would vanish. For cells one row thick and a general field, the potential must therefore change its form between regions. Rational flux offers a way around this: if the flux per plaquette is \(\alpha=p/q\), the phases of \((-By,0)\) repeat modulo \(2\pi\) after \(q\) rows, so a vertical lead with cells \(q\) rows thick is periodic in this gauge, but the cell size then changes with the field.

## Four sites and one vertical lead

Take a device with the four sites \((0,0),(1,0),(0,1),(1,1)\), and use \(\mathbf A=(-By,0)\). A hop in the \(+x\) direction at height \(n\) has phase

\[
-\frac e\hbar(-Bna)\,a=\beta n ,
\]

and hops along \(y\) have phase zero. The lower link therefore carries \(0\) and the upper link \(\beta\). Counterclockwise, the upper link is crossed backwards, and the sum is \(0+0-\beta-0=-\beta\), as required.

Now attach a two-site-wide lead above the row \(n=1\). If the same potential continues upward, the horizontal links in rows \(2,3,4\) carry \(2\beta,3\beta,4\beta\). The flux is right, but the cells differ.

Instead, give every horizontal link in the lead the phase \(\beta\) of the device's top row. Let the upward links carry \(\theta_L\) on the left and \(\theta_R\) on the right. The circulation is then

\[
\beta+\theta_R-\beta-\theta_L=\theta_R-\theta_L .
\]

It equals \(-\beta\) for \(\theta_L=0\), \(\theta_R=-\beta\). These phases are used in every cell and also on the two links that join the device to the lead. The matrices are

\[
h=\begin{pmatrix}4t&-te^{-i\beta}\\-te^{i\beta}&4t\end{pmatrix},\qquad
V=-t\begin{pmatrix}1&0\\0&e^{-i\beta}\end{pmatrix}.
\]

This is the same field in another gauge. Multiply the amplitude on site \(i\) by \(e^{i\lambda_i}\), which changes the phases to \(\theta_{ij}+\lambda_i-\lambda_j\). Choose \(\lambda(0,n)=0\) and \(\lambda(1,n)=-\beta(n-1)\) in the lead, and \(\lambda=0\) in the device. The horizontal phase becomes \(\beta n-\beta(n-1)=\beta\), and the upward phase on the right becomes \(-\beta n+\beta(n-1)=-\beta\).

The bands of this lead show that it feels the field. With \(\psi_l\propto e^{ikl}\), the Bloch matrix is \(h+Ve^{-ik}+V^\dagger e^{ik}\). Its diagonal elements are \(4t-2t\cos k\) and \(4t-2t\cos(k+\beta)\), and its off-diagonal elements have modulus \(t\). Put \(q=k+\beta/2\) and use

\[
\cos k+\cos(k+\beta)=2\cos q\cos\tfrac\beta2,\qquad
\cos k-\cos(k+\beta)=2\sin q\sin\tfrac\beta2 .
\]

The eigenvalues of the two-by-two matrix are half the sum of its diagonal elements, plus or minus the root of their squared half-difference plus \(t^2\):

\[
E_\pm=4t-2t\cos q\cos\tfrac\beta2\pm t\sqrt{1+4\sin^2q\,\sin^2\tfrac\beta2}.
\]

Suppose that one had instead taken the first lead cell of the original gauge, with horizontal phase \(2\beta\) and upward phases zero, and repeated it. The plaquette at the junction would be right, since \(\beta-2\beta=-\beta\). Every plaquette further out would have circulation \(2\beta-2\beta=0\). The bands would be \(4t-2t\cos k\pm t\), those of a ladder without a field.

## Which gauges make a vertical lead periodic

Start again from \(\mathbf A=(-By,0)\) and seek all site functions \(\lambda(m,n)\) that make the lead's phases independent of \(n\). The conditions are

\[
\beta n+\lambda(m+1,n)-\lambda(m,n)=c(m),\qquad
\lambda(m,n+1)-\lambda(m,n)=d(m).
\]

The second gives \(\lambda=f(m)+n\,d(m)\). Inserted into the first, this yields

\[
f(m+1)-f(m)+n\,[\,d(m+1)-d(m)+\beta\,]=c(m).
\]

The right side does not depend on \(n\), so the bracket must vanish modulo \(2\pi\). Hence \(d(m)=-\beta(m-m_p)\), with a free real constant \(m_p\), and

\[
\lambda(m,n)=f(m)-\beta(m-m_p)n .
\]

The function \(f\) is free. Changing \(m_p\) multiplies \(V\) by one common phase, which shifts the lead momentum \(k\) and leaves the set of energies unchanged.

Let the edge row of the device be \(n=n_e\). Choosing \(f(m)=\beta(m-m_p)n_e\) makes \(\lambda\) vanish on that row:

\[
\lambda(m,n)=-\beta(m-m_p)(n-n_e).
\]

The horizontal phase is then \(\beta n-\beta(n-n_e)=\beta n_e\), the value on the device's edge row. The upward phase is \(-\beta(m-m_p)\), both in the lead and at the junction.

## The rule for any lead and any device gauge

Let \(\mathbf u\) be the outward unit vector of a lead, one of \(\pm\hat x,\pm\hat y\). Define the transverse coordinate

\[
s=(\hat z\times\mathbf u)\cdot\mathbf r/a .
\]

It equals \(-m\) for an upper lead, \(n\) for a right lead, \(m\) for a lower lead and \(-n\) for a left lead. The construction is:

1. Choose any device phases with circulation \(-\beta\) on every plaquette.
2. Copy the transverse link phases \(\tau_s\) of the edge row into every cell of the lead.
3. Give each outward link, including those at the junction, the phase \(\beta(s-s_p)\), where \(s_p\) is any real constant for that lead.

To check the flux, note that \(\mathbf u\times(\hat z\times\mathbf u)=\hat z\). A counterclockwise circuit therefore runs outward at \(s\), across to \(s+1\), inward at \(s+1\), and back across:

\[
\beta(s-s_p)+\tau_s-\beta(s+1-s_p)-\tau_s=-\beta .
\]

The copied phases cancel whatever their values, so the device gauge need not be smooth. The same equation covers a field that varies across a lead but not along it. If the required circulation is \(-\beta_s\), the outward phases \(\phi_s\) must satisfy \(\phi_{s+1}=\phi_s+\beta_s\).

Equal plaquette fluxes suffice when the lattice has no holes and the leads do not touch each other. Let \(\delta_{ij}\) be the difference between two sets of phases with equal circulations. Its sum around each plaquette is zero modulo \(2\pi\), and every closed path is built from plaquettes. Summing \(\delta\) along a path from a reference site thus gives a value \(\lambda_i\) that does not depend on the path, modulo \(2\pi\), and \(\delta_{ij}=\lambda_i-\lambda_j\). If the bar has a hole, the circulation around the hole must be matched as well; otherwise the two sets describe different enclosed fluxes.

## From phases to transmissions

Let \(g\) be the Green function on the first cell of the isolated lead at \(z=E+i\eta\), with small \(\eta>0\). The lead beyond its first cell looks like the whole lead, so

\[
g=(z-h-V^\dagger gV)^{-1},\qquad \Sigma=V^\dagger gV .
\]

The junction uses the same \(V\), which is why the same product is the self-energy \(\Sigma\) on the device's edge row.

The equation can be solved by decimation. Write \(\epsilon\) for the cell matrix, \(P=V^\dagger\) and \(Q=V\). An interior cell obeys

\[
(z-\epsilon)\psi_l=P\psi_{l+1}+Q\psi_{l-1}.
\]

Apply this to the cells \(l\pm1\), with \(g_0=(z-\epsilon)^{-1}\), and substitute:

\[
(z-\epsilon-Pg_0Q-Qg_0P)\psi_l=Pg_0P\,\psi_{l+2}+Qg_0Q\,\psi_{l-2}.
\]

The remaining cells form a chain of the same kind with twice the spacing. The surface cell has a neighbour on one side, so its matrix gains \(Pg_0Q\) alone. Repetition makes \(P\) and \(Q\) negligible, and \(g\) is then the inverse of \(z\) minus the surface matrix.

With \(G=(E-H-\sum_p\Sigma_p)^{-1}\) and \(\Gamma_p=i(\Sigma_p-\Sigma_p^\dagger)\), the transmission from lead \(q\) to a different lead \(p\) is

\[
T_{pq}=\operatorname{Tr}[\Gamma_pG\Gamma_qG^\dagger].
\]

A gauge change acts as \(H\to UHU^\dagger\) with \(U=\operatorname{diag}(e^{i\lambda_i})\). If \(U_0\) and \(U_1\) are its blocks on the edge row and the first lead cell, then \(V\to U_1VU_0^\dagger\) at the junction and \(g\to U_1gU_1^\dagger\). Hence

\[
\Sigma\to U_0V^\dagger U_1^\dagger\,U_1gU_1^\dagger\,U_1VU_0^\dagger=U_0\Sigma U_0^\dagger .
\]

Thus \(\Gamma_p\) and \(G\) are both conjugated by \(U\). Every inner product \(U^\dagger U\) in the trace is one, the outer pair cancels by cyclicity, and \(T_{pq}\) is unchanged.

## A six-terminal bar

The bar has \(62\times24\) sites with \(a=5\) nm. Two upper and two lower leads, each 20 sites wide, occupy columns 6–25 and 36–55. The leads are numbered clockwise: 0 left, 1 upper left, 2 upper right, 3 right, 4 lower right, 5 lower left. The parameters are rough values for electrons in GaAs/AlGaAs: \(m^*=0.067\,m_e\) and density \(n_s=2.4\times10^{11}\ \mathrm{cm^{-2}}\).

The hopping is \(t=22.75\) meV. Since \(n_sa^2=0.06\), the zero-field Fermi energy of the spin-degenerate gas is

\[
E_F=\frac{\pi\hbar^2n_s}{m^*}=2\pi n_sa^2t=2\pi(0.06)(22.75)=8.58\ \text{meV}.
\]

This energy is held fixed when the field changes. Each site energy in the bar, but none in the leads, is shifted by its own random number, drawn uniformly from the interval \(\pm2\) meV; the same set of shifts is used throughout. The leads use \(\eta=10^{-6}t\).

At 1 T, \(\alpha=(25\times10^{-18}\ \mathrm{m^2})(1\ \mathrm T)/(h/e)=0.00605\). Rows below are receiving leads and columns are emitting leads, both from 0 to 5; reflections are omitted:

\[
T=\begin{pmatrix}
-&0.33&0.07&0.88&0.30&2.30\\
2.29&-&0.02&0.07&0.12&0.40\\
0.31&1.78&-&0.33&0.36&0.09\\
0.94&0.25&2.28&-&0.36&0.08\\
0.06&0.08&0.37&2.37&-&0.02\\
0.29&0.46&0.13&0.25&1.76&-
\end{pmatrix}.
\]

The largest entry in each column leads clockwise to the next contact, but other entries reach 0.94. Lead 0 has four open modes per spin. Its column sums to 3.88, which leaves 0.12 for reflection.

This unquantized case is a demanding one for the gauge. I computed it with device potentials \((-By,0)\) and \((0,Bx)\), and with random phases \(\lambda_i\) on all device sites together with random constants \(s_p\). The largest change in any \(T_{pq}\) was \(1.4\times10^{-14}\). The fluxes, read from the matrices over the device and three cells of each lead, at 1 T and at 5 T, differed from \(\alpha\) by at most \(3\times10^{-16}\).

Gauge patching can also be avoided altogether. Keep \((-By,0)\) everywhere, let \(h_c\) and \(V_c\) vary from cell to cell, and work inward from the far end of a finite lead:

\[
\Sigma_{c-1}=V_c^\dagger(z-h_c-\Sigma_c)^{-1}V_c .
\]

With 2000 cells per lead and \(\eta=0.01t\), waves are absorbed before they return from the far end. The periodic construction at the same \(\eta\) gives the same trace values to within \(2.2\times10^{-15}\).

## What wrong phases do

Repeating the first cell of the bar gauge removes the field from the vertical leads, as in the ladder. At 1 T this changes some \(T_{pq}\) by 0.70.

A second fault gives each vertical lead its own potential \((0,Bx)\) without matching it to the bar. Its horizontal phases are zero, while the top row of the bar has \(\beta(W-1)\), with \(W=24\). The junction circulation is

\[
\beta(W-1)-\beta(m+1)-0+\beta m=\beta(W-2).
\]

It should be \(-\beta\). The junction therefore carries \(-22\) times the intended flux, although the bar and the lead are each correct inside. At the lower edge, \(n=0\), the horizontal phases already agree and no error arises. The largest change in \(T_{pq}\) at 1 T is 2.61.

At 5 T the second fault still changes a transmission by 1.00, but the first changes none by more than 0.0016. The resistances defined in the next section detect neither fault: in both cases \(R_H\) stays at 12.906 kΩ and \(R_L\) below 0.1 Ω. A nearly perfect plateau therefore shows neither that the leads contain the field nor that the junctions are matched.

## Hall resistance

The current entering the bar at contact \(p\) is

\[
I_p=\frac{2e^2}{h}\sum_{q\ne p}(T_{qp}V_p-T_{pq}V_q).
\]

Drive a current \(I\) from contact 0 to contact 3 and let the others draw none. Solving these linear equations at 1 T gives \(R_H=(V_1-V_5)/I=2.39\) kΩ and \(R_L=(V_1-V_2)/I=0.88\) kΩ. The classical Hall value for the bulk density, \(B/(n_se)\), is 2.60 kΩ. The computed value lies 8% below it, but this difference is specific to the chosen disorder and lattice. Sixteen other sets of random site shifts give \(R_H\) between 2.20 and 2.55 kΩ; over 96 sets \(R_L\) ranges from 0.70 to 1.14 kΩ. The hard walls lie one spacing beyond the outermost sites. With these walls held in place and no disorder, reducing \(a\) from 5 to 1.67 nm raises \(R_H\) from 2.32 to 2.49 kΩ and lowers \(R_L\) from 0.88 to 0.74 kΩ; at 1.25 nm they are 2.50 and 0.73 kΩ, and they still drift slowly, to 2.52 and 0.72 kΩ at 0.83 nm.

At 5 T the direction of the edge channels follows from the force \(-e\mathbf v\times\mathbf B\). An electron moving along \(+x\) is pushed toward \(+y\), so free orbits run counterclockwise. At the upper wall the lower arc of the orbit survives, and it runs along \(+x\). Electrons thus travel clockwise around the bar. If \(N\) channels per spin pass from each contact to the next and nothing else is transmitted, then

\[
I_p=\frac{2e^2}{h}N(V_p-V_{p-1}),
\]

with contact numbers taken modulo six. Zero current at contacts 1 and 2 gives \(V_2=V_1=V_0\); at 4 and 5 it gives \(V_5=V_4=V_3\). Therefore

\[
I=\frac{2e^2}{h}N(V_0-V_3),\qquad R_H=\frac{h}{2e^2N},\qquad R_L=0 .
\]

The computed matrix differs from this pattern with \(N=1\) by at most \(10^{-9}\), and \(R_H=12.906\) kΩ. The filling factor \(n_sh/(eB)=0.06/0.0302=1.99\) is close to two, one filled Landau level for each spin.

The minima of the lead bands give the two lowest lattice Landau levels, 4.22 and 12.45 meV. The continuum values, \(\tfrac12\hbar\omega_c\) and \(\tfrac32\hbar\omega_c\) with \(\hbar\omega_c=eB\hbar/m^*=8.64\) meV, are 4.32 and 12.96 meV. The lattice lowers them by about 2% and 4%, and \(E_F\) still lies well inside the gap.

## Comparison with a real GaAs bar

The density and mass are typical of GaAs/AlGaAs, but a bar 0.31 µm long is much smaller than an ordinary Hall bar. Its width of 125 nm between the hard walls must be read as the conducting width, because an etched edge can deplete a strip of the order of 100 nm. Hard walls with the full density close to them are an idealisation. For a rough mobility of \(10^6\ \mathrm{cm^2/Vs}\), the mean free path \(\hbar k_F\mu/e\), with \(k_F=\sqrt{2\pi n_s}\), is 8 µm, so ballistic motion is reasonable here and would fail in a much longer bar. At 1.5 K, \(k_BT=0.13\) meV. Shifting \(E_F\) by this amount changes the 1 T transmissions by up to 0.06, and shifting it by \(2k_BT\) changes them by up to 0.19. Averaging over the Fermi window at this temperature changes them by up to 0.07 and gives \(R_H=2.42\) kΩ and \(R_L=0.78\) kΩ. The sixteen other sets of random site shifts change them by up to 0.19, and the 1.67 nm lattice, compared without disorder, by up to 0.14. Even their first decimal is therefore not a prediction for a device. With \(E_F\) held fixed, the next level at 5 T is 3.9 meV away, about thirty times \(k_BT\). This margin does not carry over to a wide sample at fixed density: at filling 1.99 its chemical potential would lie within about 1 meV of the lowest level, if that level is narrow. The Zeeman splitting for \(|g|=0.44\) is 0.13 meV, about equal to \(k_BT\). The broadening \(\hbar/(2\tau_q)\) is 0.17 meV if the quantum lifetime \(\tau_q\) is one twentieth of the transport lifetime \(m^*\mu/e\). The largest of the omitted energies estimated here is that of the Coulomb interaction: with a relative permittivity of about 13, its scale at the magnetic length \(\sqrt{\hbar/eB}=11.5\) nm is 9.7 meV, more than \(\hbar\omega_c\). The model therefore cannot predict the real edge profile or excitation gap. Its plateau value would survive changes in these that preserve the clockwise transmission pattern, because the derivation of \(R_H\) uses that pattern alone.
